# Why periodic images enhance a slab's dipole without a polarisation catastrophe: a program that tests the result

```python
"""
Result under test: in a periodic cell of length L, a slab whose images act on it
only through a uniform field (their lateral variation has decayed across the
vacuum) has the dipole per area
    m = m0 / (1 - 4 pi alpha / L),   with 4 pi alpha < d < L,
so the field of its periodic images enhances m but cannot make it diverge.
m0: dipole per area of the isolated slab; d: slab thickness;
alpha: polarisability per area of the isolated slab in an external field.
Stability of the matter at zero internal field guarantees the bound; a film with
negative permittivity violates it, and this is tested as well.
In the dielectric part, 'step' means 4 pi m in volts, lengths are in nm, fields
in V/nm, and 4 pi alpha is a length. The quantum film uses atomic units.
"""
import numpy as np
from scipy.constants import e as e_charge, epsilon_0


# ---------- dielectric slab: discretised Poisson equation ----------
def solve_poisson(eps, p_fixed, h, periodic, applied=0.0):
    """Return (4 pi m, field on each link); p_fixed is 4 pi P of fixed dipoles."""
    n = len(eps)
    field_of_phi = np.zeros((n, n + 1))
    k = np.arange(n)
    field_of_phi[k, k] = 1 / h
    field_of_phi[k, k + 1] = -1 / h
    # first node is the zero of potential; a periodic cell ends at zero too
    columns = slice(1, n) if periodic else slice(1, n + 1)
    grad = field_of_phi[:, columns]
    flux = eps[:, None] * grad
    matrix = np.diff(flux, axis=0)
    rhs = -np.diff(p_fixed)
    if not periodic:
        matrix = np.vstack([matrix, flux[-1]])
        rhs = np.append(rhs, applied - p_fixed[-1])
    field = grad @ np.linalg.solve(matrix, rhs)
    return h * np.sum(p_fixed + (eps - 1) * field), field


h = 0.02                     # nm
d, L, eps_slab = 2.0, 3.0, 3.0
layer, step_layer = 0.2, 2.0  # nm, V


def make_cell(length, thickness=d, eps_value=eps_slab):
    n = round(length / h)
    ns, nl = round(thickness / h), round(layer / h)
    eps, p = np.ones(n), np.zeros(n)
    eps[:ns] = eps_value
    p[ns:ns + nl] = step_layer / layer
    return eps, p


eps, p = make_cell(L)
ns, nl = round(d / h), round(layer / h)
step0, _ = solve_poisson(eps, p, h, False)
step_in_unit_field, _ = solve_poisson(eps, p, h, False, 1.0)
four_pi_alpha = step_in_unit_field - step0
assert abs(four_pi_alpha - d * (1 - 1 / eps_slab)) < 1e-8
assert 0 < four_pi_alpha < d < L
step, field = solve_poisson(eps, p, h, True)
assert abs(step - step0 / (1 - four_pi_alpha / L)) < 1e-8
field_vac, field_slab = field[-1], field[ns // 2]
assert abs(field_vac - step / L) < 1e-8

# inside the dielectric: drive by images of the fixed layer, plus the negative net
# self-field of the induced polarisation (own field plus its images)
induced_step = step - step0
drive = step0 / L
net_self = -(induced_step / d) * (1 - d / L)
assert net_self < 0 and abs(field_slab - drive - net_self) < 1e-8

# feedback rounds: isolated slab placed in the image field of the last round
rounds = [step0]
for _ in range(40):
    rounds.append(solve_poisson(eps, p, h, False, rounds[-1] / L)[0])
assert abs(rounds[-1] - step) < 1e-6

print("DIELECTRIC FILM")
print(f"thickness d = {d:.2f} nm, cell L = {L:.2f} nm, eps = {eps_slab:.1f}")
print(f"adsorbate layer thickness = {layer:.2f} nm")
print(f"isolated step 4 pi m0 = {step0:.4f} V")
print(f"4 pi alpha = {four_pi_alpha:.4f} nm")
print(f"feedback ratio 4 pi alpha/L = {four_pi_alpha / L:.4f}")
print(f"enhancement m/m0 = {step / step0:.4f}")
print(f"periodic step 4 pi m = {step:.4f} V")
to_e_per_nm = epsilon_0 / e_charge * 1e-9
print(f"dipole per area: m0 = {step0 * to_e_per_nm:.4f} e/nm,"
      f" m = {step * to_e_per_nm:.4f} e/nm")
print(f"spurious vacuum field = {field_vac:.4f} V/nm"
      f" = {field_vac * 10:.2f} MV/cm")
print(f"field inside dielectric = {field_slab:.4f} V/nm")
print(f"  drive by images of fixed layer = {drive:.4f} V/nm")
print(f"  net self-field of induced part = {net_self:.4f} V/nm")
print("step after feedback rounds 0,1,2,3,10: "
      + ", ".join(f"{rounds[i]:.4f}" for i in (0, 1, 2, 3, 10)) + " V")

for length in (2.4, 3.0, 4.0, 6.0, 12.0):
    s, _ = solve_poisson(*make_cell(length), h, True)
    assert abs(s - step0 / (1 - four_pi_alpha / length)) < 1e-7
    assert step0 < s < eps_slab * step0
    print(f"L = {length:5.1f} nm: m/m0 = {s / step0:.4f}")

# graded permittivity with a fixed polarisation inside the slab
z_mid = (np.arange(ns) + 0.5) * h
eps_g, p_g = np.ones(round(2.2 / h)), np.zeros(round(2.2 / h))
eps_g[:ns] = 1 + 30 * np.sin(np.pi * z_mid / d) ** 2 * (0.3 + z_mid / d)
p_g[:ns] = np.exp(-((z_mid - 0.6) / 0.3) ** 2)
g0, _ = solve_poisson(eps_g, p_g, h, False)
g1, _ = solve_poisson(eps_g, p_g, h, False, 1.0)
gp, _ = solve_poisson(eps_g, p_g, h, True)
assert abs((g1 - g0) - h * np.sum(1 - 1 / eps_g)) < 1e-7
assert g1 - g0 < d
assert abs(gp - g0 / (1 - (g1 - g0) / 2.2)) < 1e-7
print(f"graded film (d = 2 nm, L = 2.2 nm): 4 pi alpha = {g1 - g0:.4f} nm,"
      f" m/m0 = {gp / g0:.3f}")

# ---------- size of neglected effects (rough typical inputs) ----------
gap, ionisation, breakdown, lattice, eps_ionic = 8.0, 7.0, 1.0, 0.42, 10.0
s_ion, f_ion = solve_poisson(*make_cell(L, eps_value=eps_ionic), h, True)
s_soft, _ = solve_poisson(*make_cell(L, thickness=d + 0.2), h, True)
tilt = field_slab * d
rise_over_layer = -h * np.sum(field[ns:ns + nl])
vacuum_margin = ionisation - rise_over_layer
nonlinear = (field_slab * lattice / gap) ** 2
corrugation = np.exp(-2 * np.pi * (L - d - layer) / lattice)
assert tilt < gap and vacuum_margin > 0 and field_slab < breakdown
print("NEGLECTED EFFECTS")
print(f"rough inputs: gap {gap:.0f} eV, ionisation energy {ionisation:.0f} eV,")
print(f"  breakdown {breakdown:.0f} V/nm, lattice constant {lattice:.2f} nm")
print(f"ions relaxed (eps = {eps_ionic:.0f}): m/m0 = {s_ion / step0:.4f},"
      f" step = {s_ion:.4f} V")
print(f"dielectric edges moved out by 0.1 nm per face: m/m0 = {s_soft / step0:.4f}")
print(f"band tilt over film = {tilt:.3f} eV, gap left = {gap - tilt:.3f} eV")
print(f"lowest vacuum level above highest valence edge = {vacuum_margin:.3f} eV")
print(f"inner field / breakdown field = {field_slab / breakdown:.2f}")
print(f"nonlinear response, (e F a/gap)^2 = {nonlinear:.1e}")
print(f"corrugation of period one lattice constant left at next image = {corrugation:.1e}")

# ---------- quantum film: Hartree response in a hard-wall well ----------
width, cell, density = 10.0, 12.0, 0.04     # bohr, bohr, electrons/bohr^2
points, levels = 401, 24
z = np.linspace(0, width, points)
dz = z[1] - z[0]
n_up = np.arange(2, levels + 1)
phi1 = np.sqrt(2 / width) * np.sin(np.pi * z / width)
trans = phi1[:, None] * np.sqrt(2 / width) * np.sin(np.pi * np.outer(z, n_up) / width)
excitation = (n_up ** 2 - 1) * np.pi ** 2 / (2 * width ** 2)
fermi_energy = np.pi * density
assert fermi_energy < excitation[0]          # only the lowest subband is filled
separation = np.abs(np.arange(points)[:, None] - np.arange(points)[None, :])
kernel_open = -2 * np.pi * dz * separation
G = 2 * np.pi * np.arange(1, 4001) / cell
kernel_cell = (8 * np.pi / cell * (np.cos(np.outer(z, G)) @ (1 / G ** 2)))[separation]
K_open = trans.T @ kernel_open @ trans * dz ** 2
K_cell = trans.T @ kernel_cell @ trans * dz ** 2
z_trans = trans.T @ z * dz


def induced_dipole(potential_elements, coulomb, n_area):
    """Dipole per area of the electrons under a given potential energy."""
    hessian = np.diag(excitation / (2 * n_area)) + coulomb
    return z_trans @ np.linalg.solve(hessian, potential_elements)


bare = 4 * np.pi * induced_dipole(z_trans, 0 * K_open, density)
screened = 4 * np.pi * induced_dipole(z_trans, K_open, density)
assert bare > cell > width > screened > 0
ratios = [4 * np.pi * induced_dipole(z_trans, K_open, density * f) / width
          for f in (0.1, 1, 10, 100, 1000, 1e5)]
assert np.all(np.diff(ratios) > 0) and max(ratios) < 1

# a fixed neutral charge with a dipole, inside the film
p_shape = 0.001 * np.sin(np.pi * z / width) ** 2
rho_fixed = -0.001 * np.pi / width * np.sin(2 * np.pi * z / width)
m_fixed = np.sum(p_shape) * dz
assert abs(np.sum(z * rho_fixed) * dz - m_fixed) < 1e-6


def total_dipole(kernel, coulomb):
    energy = -(kernel @ rho_fixed) * dz
    return m_fixed + induced_dipole(trans.T @ energy * dz, coulomb, density)


m_open = total_dipole(kernel_open, K_open)
m_cell = total_dipole(kernel_cell, K_cell)
predicted = 1 / (1 - screened / cell)
# tolerance: truncation of the reciprocal-space sum and grid quadrature
assert abs(m_cell / m_open / predicted - 1) < 1e-3

stiff = np.diag(excitation / (2 * density))
low_cell = np.linalg.eigvalsh(stiff + K_cell)[0]
low_images_only = np.linalg.eigvalsh(stiff + K_cell - K_open)[0]
assert low_cell > 0 > low_images_only
print("QUANTUM FILM (atomic units; only the signs of the curvatures are basis-independent)")
print(f"width = {width:.0f} bohr, cell = {cell:.0f} bohr,"
      f" density = {density:.2f} per bohr^2")
print(f"Fermi energy {fermi_energy:.4f} Ha < subband spacing {excitation[0]:.4f} Ha")
print(f"4 pi alpha without self-field = {bare:.3f} bohr")
print(f"4 pi alpha with self-field = {screened:.3f} bohr")
print(f"m/m0 from periodic response = {m_cell / m_open:.4f},"
      f" formula = {predicted:.4f}")
print(f"lowest curvature, self-field and images = {low_cell:.3f} Ha bohr^2")
print(f"lowest curvature, images alone = {low_images_only:.3f} Ha bohr^2")
print(f"largest 4 pi alpha/d, density scaled up to 1e5 = {max(ratios):.4f}")

# ---------- when the bound fails: layered polarisation model ----------
t_layer, n_layers = 0.05, 40                 # nm; thickness 2 nm


def local_stiffness(kappa):
    """Curvature without field energy, in units of 4 pi; stiffer end layers."""
    a = np.diag(np.full(n_layers, kappa + 0.10))
    a -= 0.05 * (np.eye(n_layers, k=1) + np.eye(n_layers, k=-1))
    return a


def lowest_in_cell(stiffness, n_cell):
    """Field of each plane wave is -4 pi P, except for the uniform one."""
    waves = np.fft.fft(np.eye(n_cell), axis=0)
    waves[0] = 0
    field_part = np.fft.ifft(waves, axis=0).real[:n_layers, :n_layers]
    return np.linalg.eigvalsh(stiffness + field_part)[0]


print("LAYERED MODEL, d = 2 nm")
for kappa in (0.5, -0.3):
    a = local_stiffness(kappa)
    isolated = a + np.eye(n_layers)
    assert np.linalg.eigvalsh(isolated)[0] > 0
    length_alpha = t_layer * np.sum(np.linalg.solve(isolated, np.ones(n_layers)))
    cells = np.arange(n_layers + 1, 2 * n_layers + 1)
    stable = np.array([lowest_in_cell(a, n) > 0 for n in cells])
    assert np.array_equal(stable, cells * t_layer > length_alpha)
    print(f"stiffness/(4 pi) = {kappa:+.1f}, bulk eps = {1 + 1 / kappa:.3f}:"
          f" 4 pi alpha = {length_alpha:.4f} nm")
    if kappa > 0:
        assert length_alpha < d and stable.all()
        print(f"  stable in all cells from {cells[0] * t_layer:.2f} nm")
    else:
        assert length_alpha > d and not stable.all() and stable.any()
        print(f"  unstable up to L = {cells[~stable][-1] * t_layer:.2f} nm,"
              f" stable from {cells[stable][0] * t_layer:.2f} nm")

print("ALL CHECKS PASSED")
```

Running it gives:

```
DIELECTRIC FILM
thickness d = 2.00 nm, cell L = 3.00 nm, eps = 3.0
adsorbate layer thickness = 0.20 nm
isolated step 4 pi m0 = 2.0000 V
4 pi alpha = 1.3333 nm
feedback ratio 4 pi alpha/L = 0.4444
enhancement m/m0 = 1.8000
periodic step 4 pi m = 3.6000 V
dipole per area: m0 = 0.1105 e/nm, m = 0.1989 e/nm
spurious vacuum field = 1.2000 V/nm = 12.00 MV/cm
field inside dielectric = 0.4000 V/nm
  drive by images of fixed layer = 0.6667 V/nm
  net self-field of induced part = -0.2667 V/nm
step after feedback rounds 0,1,2,3,10: 2.0000, 2.8889, 3.2840, 3.4595, 3.5995 V
L =   2.4 nm: m/m0 = 2.2500
L =   3.0 nm: m/m0 = 1.8000
L =   4.0 nm: m/m0 = 1.5000
L =   6.0 nm: m/m0 = 1.2857
L =  12.0 nm: m/m0 = 1.1250
graded film (d = 2 nm, L = 2.2 nm): 4 pi alpha = 1.5758 nm, m/m0 = 3.524
NEGLECTED EFFECTS
rough inputs: gap 8 eV, ionisation energy 7 eV,
  breakdown 1 V/nm, lattice constant 0.42 nm
ions relaxed (eps = 10): m/m0 = 2.5000, step = 5.0000 V
dielectric edges moved out by 0.1 nm per face: m/m0 = 1.9565
band tilt over film = 0.800 eV, gap left = 7.200 eV
lowest vacuum level above highest valence edge = 5.240 eV
inner field / breakdown field = 0.40
nonlinear response, (e F a/gap)^2 = 4.4e-04
corrugation of period one lattice constant left at next image = 6.3e-06
QUANTUM FILM (atomic units; only the signs of the curvatures are basis-independent)
width = 10 bohr, cell = 12 bohr, density = 0.04 per bohr^2
Fermi energy 0.1257 Ha < subband spacing 0.1480 Ha
4 pi alpha without self-field = 22.062 bohr
4 pi alpha with self-field = 4.672 bohr
m/m0 from periodic response = 1.6375, formula = 1.6375
lowest curvature, self-field and images = 5.328 Ha bohr^2
lowest curvature, images alone = -1.554 Ha bohr^2
largest 4 pi alpha/d, density scaled up to 1e5 = 0.9195
LAYERED MODEL, d = 2 nm
stiffness/(4 pi) = +0.5, bulk eps = 3.000: 4 pi alpha = 1.3312 nm
  stable in all cells from 2.05 nm
stiffness/(4 pi) = -0.3, bulk eps = -2.333: 4 pi alpha = 2.8476 nm
  unstable up to L = 2.80 nm, stable from 2.85 nm
ALL CHECKS PASSED
```
